\section*{Counting the trapped lateral modes of a strip resonator}

\textbf{Lecturer.} Take a model of a LiTaO$_3$ thickness-mode plate that carries one strip electrode of width $W>0$. The coordinate $x$ runs across the strip, whose edges lie at $x=\pm W/2$. The plate extends without end in $x$, the fields do not vary along the strip, and there is no loss. One thickness branch is kept, with lateral amplitude $u(x)$ and time factor $e^{-i\omega t}$. In a uniform region a lateral wave $e^{i\beta x}$ obeys
\begin{equation}
\omega^2=\omega_c^2+a\beta^2,\qquad a>0,
\label{eq:disp}
\end{equation}
where $\omega>0$ is an angular frequency. The cutoff $\omega_c$ equals $\omega_i>0$ under the strip and $\omega_o>\omega_i$ outside it, and $a$ has the same value in both regions. The question is how many modes are trapped.

\textbf{Student.} Equation \eqref{eq:disp} describes each region separately. It says nothing about what happens at an electrode edge.

\textbf{Lecturer.} That needs its own premise. I take $u$ to be continuous and to obey, across the whole plate,
\begin{equation}
\frac{d}{dx}\left(a\,\frac{du}{dx}\right)+\left[\omega^2-\omega_c^2(x)\right]u=0 .
\label{eq:ode}
\end{equation}
Inserting $e^{i\beta x}$ in a uniform region gives $-a\beta^2+\omega^2-\omega_c^2=0$, which is \eqref{eq:disp}. Now integrate \eqref{eq:ode} from just left of an edge to just right of it. The second term is bounded, so its integral vanishes as the interval shrinks, and $a\,u'$ is continuous. Since $a$ is the same on both sides, $u'$ is continuous too.

\textbf{Student.} And what counts as trapped?

\textbf{Lecturer.} A trapped mode is a nonzero solution of \eqref{eq:ode} with $u\to0$ as $|x|\to\infty$. Solutions that differ by a constant factor are the same mode.

\subsection*{Where the frequencies can lie}

\textbf{Student.} You will now assume $\omega_i<\omega<\omega_o$. Why can't a mode sit above $\omega_o$?

\textbf{Lecturer.} For $\omega>\omega_o$ the solution at $x>W/2$ is a sinusoid, and for $\omega=\omega_o$ it is a linear function of $x$. Either one tends to zero at infinity only if it vanishes identically. Then $u=u'=0$ at $x=W/2$, and a linear second-order equation with those starting values has the solution $u=0$ everywhere. So there is no trapped mode with $\omega\ge\omega_o$.

\textbf{Student.} And below $\omega_i$? There the outside solution decays without trouble.

\textbf{Lecturer.} It does decay exponentially, so the following integrals converge. Equation \eqref{eq:ode} has real coefficients, so $u$ may be taken real. Multiply by $u$, integrate over all $x$, and integrate the first term by parts. The boundary term $a\,u\,u'$ vanishes at infinity, which leaves
\begin{equation}
a\int_{-\infty}^{\infty}u'^2\,dx=\int_{-\infty}^{\infty}\left[\omega^2-\omega_c^2(x)\right]u^2\,dx .
\label{eq:energy}
\end{equation}
If $\omega\le\omega_i$, the bracket is nowhere positive, so the right side is at most zero. The left side is at least zero. Both must vanish, hence $u'=0$ and $u$ is constant. A constant that tends to zero at infinity is zero. Every trapped mode therefore satisfies
\begin{equation}
\omega_i<\omega<\omega_o .
\label{eq:window}
\end{equation}

\subsection*{Matching at the edges}

\textbf{Lecturer.} In this window define two positive numbers,
\begin{equation}
k=\sqrt{\frac{\omega^2-\omega_i^2}{a}},\qquad
\kappa=\sqrt{\frac{\omega_o^2-\omega^2}{a}} .
\label{eq:kk}
\end{equation}
Under the strip $u''=-k^2u$, and outside it $u''=\kappa^2u$. Adding the squares removes the frequency:
\begin{equation}
k^2+\kappa^2=K^2,\qquad K=\sqrt{\frac{\omega_o^2-\omega_i^2}{a}} .
\label{eq:circle}
\end{equation}

\textbf{Student.} Does that step use the equal $a$, or would any pair of values do?

\textbf{Lecturer.} It uses it. With $a_i$ inside and $a_o$ outside, the sum free of $\omega$ would be $a_ik^2+a_o\kappa^2$, and the edge condition would join $a_iu'$ to $a_ou'$. The derivation below takes equal values.

\textbf{Student.} You are about to treat even and odd modes separately. Could a trapped mode be neither?

\textbf{Lecturer.} Suppose $u_1$ and $u_2$ are trapped at the same frequency. For $x>W/2$ both are multiples of $e^{-\kappa x}$, so some combination of them, with coefficients not both zero, vanishes there. By the starting-value argument it vanishes everywhere, and $u_1$ and $u_2$ are the same mode. So each trapped frequency carries one mode. The strip is symmetric, hence $u(-x)$ is also a trapped solution at that frequency, and $u(-x)=c\,u(x)$. Applying the reflection twice gives $c^2=1$. The mode is even or odd.

For an even mode, write
\begin{equation}
u=A\cos kx\ \ (|x|<W/2),\qquad u=B\,e^{-\kappa(|x|-W/2)}\ \ (|x|>W/2).
\end{equation}
Continuity of $u$ and $u'$ at $x=W/2$ requires
\begin{equation}
A\cos\frac{kW}{2}=B,\qquad -kA\sin\frac{kW}{2}=-\kappa B .
\end{equation}
The left edge gives the same pair by symmetry.

\textbf{Student.} You want to divide the second by the first. What if the cosine is zero?

\textbf{Lecturer.} Then $B=0$, and the second condition forces $A\sin(kW/2)=0$. Sine and cosine do not vanish together, so $A=0$ and there is no mode. The division is allowed:
\begin{equation}
\tan\frac{kW}{2}=\frac{\kappa}{k}\qquad\text{(even)}.
\label{eq:even}
\end{equation}
For an odd mode, put $u=A\sin kx$ inside and $u=B\,e^{-\kappa(x-W/2)}$ for $x>W/2$, with the opposite sign on the left. The conditions are $A\sin(kW/2)=B$ and $kA\cos(kW/2)=-\kappa B$. The sine cannot vanish, for the same reason, and
\begin{equation}
-\cot\frac{kW}{2}=\frac{\kappa}{k}\qquad\text{(odd)}.
\label{eq:odd}
\end{equation}

\subsection*{One condition for both parities}

\textbf{Student.} Tangents and cotangents have infinitely many branches. How will you know that none is missed or counted twice?

\textbf{Lecturer.} By turning both equations into one statement about a phase. Let $\varphi=\arctan(\kappa/k)$, which lies between $0$ and $\pi/2$. Equation \eqref{eq:even} says that $kW/2$ and $\varphi$ have equal tangents, so they differ by $q\pi$ with an integer $q$:
\begin{equation}
kW=2q\pi+2\varphi .
\end{equation}
In \eqref{eq:odd} use $-\cot\theta=\tan(\theta-\pi/2)$. Then $kW/2-\pi/2=\varphi+q\pi$, or
\begin{equation}
kW=(2q+1)\pi+2\varphi .
\end{equation}
Together they read
\begin{equation}
kW=n\pi+2\varphi,
\label{eq:phase}
\end{equation}
with $n$ an integer, even for even modes and odd for odd modes.

By \eqref{eq:circle}, $k$ and $\kappa$ are the legs of a right triangle with hypotenuse $K$. The angle $\varphi$ has $\cos\varphi=k/K$, so $\varphi=\pi/2-\arcsin(k/K)$. Equation \eqref{eq:phase} becomes
\begin{equation}
G(k)\equiv kW+2\arcsin\frac{k}{K}=(n+1)\pi,\qquad 0<k<K .
\label{eq:G}
\end{equation}

\textbf{Student.} That is still a transcendental equation. You cannot solve it for $k$.

\textbf{Lecturer.} The count does not need the solutions. It needs the range of $G$ and its slope,
\begin{equation}
\frac{dG}{dk}=W+\frac{2}{\sqrt{K^2-k^2}}>0 .
\end{equation}
So $G$ rises steadily from $0$ at $k\to0$ to $KW+\pi$ at $k\to K$. It takes each value strictly between these limits once, and no other value. Equation \eqref{eq:G} then has one solution $k_n$ for each integer $n$ with
\begin{equation}
0<(n+1)\pi<KW+\pi ,
\end{equation}
and none for any other $n$. The left inequality means $n\ge0$, since $n$ is an integer. The right one means $n<KW/\pi$.

\textbf{Student.} You went from modes to solutions of \eqref{eq:G}. Does every solution give a mode?

\textbf{Lecturer.} Yes. Given $k_n$, set $\omega_n^2=\omega_i^2+ak_n^2$, which lies in the window \eqref{eq:window} because $0<k_n<K$. The phase condition returns \eqref{eq:even} or \eqref{eq:odd} according to the parity of $n$. Choosing $A=1$ and taking $B$ from continuity of $u$ then satisfies both edge conditions. Different $n$ give different $k_n$, because $G$ is increasing, and hence different frequencies.

\subsection*{The number of modes}

\textbf{Lecturer.} The modes are labelled by the integers $n$ with $0\le n<KW/\pi$. Let $\lceil v\rceil$ denote the smallest integer not less than $v$. The number of such $n$ is
\begin{equation}
N=\left\lceil\frac{KW}{\pi}\right\rceil
=\left\lceil\frac{W}{\pi}\sqrt{\frac{\omega_o^2-\omega_i^2}{a}}\,\right\rceil .
\label{eq:N}
\end{equation}

\textbf{Student.} I would have written one plus the integer part of $KW/\pi$. One mode is there from the start, and another joins each time $KW$ grows by $\pi$.

\textbf{Lecturer.} The two expressions agree whenever $KW/\pi$ is not an integer. Suppose it equals an integer $m$. Your expression gives $m+1$, and \eqref{eq:N} gives $m$. The disputed candidate is $n=m$, for which \eqref{eq:G} would need $G=KW+\pi$, reached at $k=K$. There $\kappa=0$ and $\omega=\omega_o$, and the amplitude outside is a constant. It does not tend to zero, so the candidate is not trapped. It becomes trapped as soon as $W$ exceeds $m\pi/K$.

\textbf{Student.} Then how do the $N$ modes divide between the parities?

\textbf{Lecturer.} The labels run $0,1,\dots,N-1$, and even labels are even modes. So there are $\lceil N/2\rceil$ even modes and $N-\lceil N/2\rceil$ odd ones. Since $k_n$ increases with $n$, the frequencies rise with $n$ and the parities alternate, starting with an even mode.

\textbf{Student.} I distrust the first one. Formula \eqref{eq:N} gives $N=1$ for however narrow a strip. What holds the mode there?

\textbf{Lecturer.} Follow it as $W\to0$. Since $k<K$, the angle $kW/2$ tends to zero, and \eqref{eq:even} gives $\kappa=k\tan(kW/2)\to0$. By \eqref{eq:circle}, $k\to K$. Replacing the tangent by its argument to leading order yields
\begin{equation}
\kappa\simeq\frac{K^2W}{2}\qquad(KW\to0).
\label{eq:narrow}
\end{equation}
This is positive for every $W>0$, so the mode decays outside. Its decay length $1/\kappa$ grows as $1/W$. The mode stays trapped, but it spreads ever farther beyond the strip.

\subsection*{A numerical case}

\textbf{Student.} Put numbers in. And watch the factor $2\pi$, because cutoffs are quoted in hertz.

\textbf{Lecturer.} With $\omega=2\pi f$ for each frequency,
\begin{equation}
\frac{KW}{\pi}=\frac{2W}{\sqrt a}\sqrt{f_o^2-f_i^2} .
\label{eq:hertz}
\end{equation}
For the model LiTaO$_3$ plate I assume an inner cutoff $f_i$ of 490 MHz, an outer cutoff $f_o$ of 500 MHz, and a value of $\sqrt a$ of 4500 m/s. The strip is 100 $\mu$m wide. The results belong to this model, since its parameters are assumed.

Equation \eqref{eq:hertz} gives $KW/\pi=$ 4.42. This lies between 4 and 5, so \eqref{eq:N} gives $N=$ 5: three even modes and two odd ones.

\textbf{Student.} Show me the five, not just their number.

\textbf{Lecturer.} Solve \eqref{eq:G} numerically for $k_n/K$. Because $aK^2=\omega_o^2-\omega_i^2$, the frequencies follow from
\begin{equation}
f_n=\sqrt{f_i^2+\left(f_o^2-f_i^2\right)\left(\frac{k_n}{K}\right)^2},
\end{equation}
and the decay lengths from $1/\kappa_n=1/\sqrt{K^2-k_n^2}$.

\begin{center}
\begin{tabular}{ccccc}
$n$ & parity & $k_n/K$ & $f_n$ (MHz) & $1/\kappa_n$ ($\mu$m)\\
\hline
0 & even & 0.198 & 490.39 & 7.34\\
1 & odd & 0.394 & 491.57 & 7.83\\
2 & even & 0.588 & 493.48 & 8.90\\
3 & odd & 0.777 & 496.05 & 11.4\\
4 & even & 0.950 & 499.04 & 23.1
\end{tabular}
\end{center}

All five frequencies lie between the two cutoffs, as \eqref{eq:window} demands.

\textbf{Student.} How far may the width change before the count does?

\textbf{Lecturer.} The count is five for $4\pi/K<W\le5\pi/K$, which here means widths above 90.5 $\mu$m and up to 113 $\mu$m. To keep a single trapped mode with the same cutoffs and the same $a$, the condition is $W\le\pi/K$, or at most 22.6 $\mu$m.